# Removing Spurious Gap Solutions from Eight-Band k.p by Rescaling Ep

Before an eight-band superlattice calculation is run, one has to decide which Kane energy \(E_p\) to enter for each layer. If \(E_p\) is large for the given gap and electron mass, the remaining conduction-band term is negative, and a fine enough grid can put rapidly oscillating states inside the band gap. The cure is to set that term to zero and choose \(E_p\) so that the electron mass is kept. This is Foreman's rescaling. The note derives when the false states must appear, why the cure works, and what it changes.

A negative remote conduction term is not sufficient by itself: the sign of the remote valence term matters too.

## Model and conventions

Hartree atomic units are used, and the bulk valence top is at zero. The basis is \(S,X,Y,Z\), each with two spins. With gap \(E_g\), spin-orbit splitting \(\Delta\) and \(E_p=2P^2\), the matrix elements are

\[
H_{SS}=E_g+\tfrac12Ak^2,\quad H_{Sj}=iPk_j,\quad H_{ij}=K'_{ij}(\mathbf k)+(H_{so})_{ij}.
\]

The number \(A\) contains the free-electron term and the effect of bands outside the eight. Terms from missing inversion symmetry and strain are left out. The spin-orbit part is \(H_{so}=(\Delta/3)(\mathbf L\cdot\boldsymbol\sigma-1)\). Since \(\mathbf L\cdot\boldsymbol\sigma\) is \(1\) for \(j=3/2\) and \(-2\) for \(j=1/2\), its eigenvalues are \(0\) and \(-\Delta\).

**Electron mass.** Take \(\mathbf k\) along [001]. Then \(S\uparrow\) couples to \(Z\uparrow\), which spin-orbit coupling mixes with \(X_+\downarrow\), the orbital with \(L_z=1\) and spin down. In this pair

\[
H_{so}=\frac{\Delta}{3}\begin{pmatrix}-1&\sqrt2\\ \sqrt2&-2\end{pmatrix}.
\]

The eigenvector at \(0\) is \((\sqrt2,1)/\sqrt3\), and that at \(-\Delta\) is \((1,-\sqrt2)/\sqrt3\). Their \(Z\) weights are \(2/3\) and \(1/3\). Second-order perturbation theory gives

\[
E=E_g+\frac{Ak^2}{2}+P^2k^2\left[\frac{2/3}{E_g}+\frac{1/3}{E_g+\Delta}\right].
\]

Setting this equal to \(E_g+k^2/2m\) and multiplying the \(k^2\) terms by \(2/k^2\) yields

\[
\frac1m=A+E_pM,\qquad M=\frac13\left[\frac2{E_g}+\frac1{E_g+\Delta}\right].
\]

So \(A<0\) means that the explicit coupling alone would make the electron too light. The negative term repairs the curvature at small \(k\), but at large \(k\) it drives the diagonal element \(H_{SS}\) down through the gap.

**Valence terms.** With the full Luttinger parameters, the orbital kinetic matrix is

\[
K_{ij}=-\tfrac12[(\gamma_1-2\gamma_2)k^2+6\gamma_2k_i^2]\delta_{ij}-3\gamma_3k_ik_j(1-\delta_{ij}).
\]

It already includes the conduction band's effect, which the eight-band matrix treats explicitly, so that effect must be subtracted. Eliminating \(S\) at \(E=0\) adds \(H_{iS}H_{Sj}/(0-E_g)=-P^2k_ik_j/E_g\) to \(K'\). The sum must be \(K\), hence

\[
K'_{ij}=K_{ij}+\frac{P^2}{E_g}k_ik_j .
\]

Comparing coefficients, with \(P^2=E_p/2\), gives

\[
\gamma_1'=\gamma_1-\frac{E_p}{3E_g},\qquad \gamma_{2,3}'=\gamma_{2,3}-\frac{E_p}{6E_g}.
\]

The heavy- and light-hole edge masses are therefore independent of \(E_p\), provided the primed parameters are recomputed whenever \(E_p\) changes.

## When gap solutions must appear

Suppose \(A<0\) and \(K'\) is negative definite in a direction \(\mathbf n\). At \(k=0\), six eigenvalues are at or below zero and two are at \(E_g\). At large \(k\), \(H/k^2\) tends to a matrix with conduction entry \(A/2\) and valence block \(K'(\mathbf n)\), because the coupling grows only as \(k\). All eight eigenvalues then go to \(-\infty\). They are continuous in \(k\), so the upper two cross every gap energy at real \(k\). A propagating wave in the gap is spurious: it comes from using the expansion far from the band edge.

Along [001] the result can be made explicit. Let \(q=k^2\), \(\lambda_z=\gamma_1'+4\gamma_2'\) and \(\lambda_x=\gamma_1'-2\gamma_2'=\gamma_1-2\gamma_2\). Define

\[
\begin{aligned}
a&=E_g-E+Aq/2,\\
z&=-\Delta/3-E-\lambda_zq/2,\\
x&=-2\Delta/3-E-\lambda_xq/2 .
\end{aligned}
\]

For \(S\uparrow,Z\uparrow,X_+\downarrow\), expansion of the determinant along its first row gives

\[
\begin{vmatrix}a&iPk&0\\-iPk&z&\sqrt2\Delta/3\\0&\sqrt2\Delta/3&x\end{vmatrix}
=a\left(zx-\frac{2\Delta^2}{9}\right)-\frac{E_p}{2}qx=0 .
\]

The other spin sector gives the same equation; the heavy hole decouples. At \(q=0\) the determinant is \((E_g-E)E(E+\Delta)\), which is positive in the gap. Its leading term is \(A\lambda_z\lambda_xq^3/8\). For \(\lambda_x>0\) this gives:

- \(A\lambda_z<0\): the determinant changes sign, so a real-\(k\) solution is forced.
- \(A>0,\ \lambda_z>0\): there is none. Eliminating \(S\) adds \(-P^2q/a\), with \(a>0\), to a valence block that is already negative after subtracting \(E\).
- \(A<0,\ \lambda_z<0\): no solution is forced. With the well's \(E_g,\Delta,E_p\) given below, \(A=-1\), \(\gamma_1=8\) and \(\gamma_2=2.5\), one has \(\lambda_z=-4.5\), and a scan at five gap energies finds none. A common GaAs set (\(E_g=1.519\), \(\Delta=0.341\), \(E_p=28.8\) eV, \(m=0.067\), \(\gamma_1=6.98\), \(\gamma_2=2.06\), \(\gamma_3=2.93\)) falls in this case, with \(A=-2.9\) and \(\lambda_z=-3.7\).

For small negative \(A\) and \(\lambda_z>0\), the spurious root is large. Dividing the equation by \(x\) makes the \(\Delta^2\) term vanish as \(1/q\), leaving \(az\simeq E_pq/2\). With \(z\simeq-\lambda_zq/2\) this becomes \(a\simeq-E_p/\lambda_z\), so

\[
q_s\simeq-\frac2A\left(E_g-E+\frac{E_p}{\lambda_z}\right).
\]

The root moves to infinity as \(A\to0^-\). At \(A=0\) the cubic becomes a quadratic, and this branch is absent.

## Why the rescaling works

Set

\[
A=0,\qquad E_p^*=\frac1{mM},
\]

and recompute \(\gamma'\) with \(E_p^*\). The electron mass is kept by construction. Assume that \(K\), built from the full parameters, is negative semidefinite, and let \(0<E<E_g\). For conduction amplitude \(c\) and valence amplitudes \(v_j\), each a two-component spinor, the first row of \((H-E)\psi=0\) gives

\[
c=-\frac{iP\,\mathbf k\cdot\mathbf v}{E_g-E}.
\]

Its contribution to valence row \(i\) is \(-iPk_ic=-P^2k_i(\mathbf k\cdot\mathbf v)/(E_g-E)\). Inserting \(K'=K+P^2\mathbf k\mathbf k^T/E_g\) gives

\[
\left[K+H_{so}-E-P^2\left(\frac1{E_g-E}-\frac1{E_g}\right)\mathbf k\mathbf k^T\right]\mathbf v=0 .
\]

The difference in parentheses is \(E/[E_g(E_g-E)]>0\). Multiply from the left by \(\mathbf v^\dagger\). The first, second and last terms are not positive, so the left side is at most \(-E|\mathbf v|^2\). Hence \(\mathbf v=0\), then \(c=0\), and no real \(\mathbf k\) in any direction gives a gap energy. The sign of \(\lambda_z\) is not needed here.

The rescaling does change other quantities. At the split-off edge the conduction denominator is \(E_g+\Delta\), while the subtraction in \(K'\) used \(E_g\). The split-off state has \(Z\) weight \(1/3\), and its average of \(K\) is \(-\gamma_1k^2/2\). Therefore

\[
\frac1{m_{so}}=\gamma_1-\frac{E_p}{3}\left[\frac1{E_g}-\frac1{E_g+\Delta}\right],
\]

which depends on \(E_p\). So does the nonparabolicity. The interband momentum matrix element is \(P\) itself, so the optical strength at the edge scales as \(E_p^*/E_p\), and the eight-band part of the electron \(g\)-factor, \(2-2E_p\Delta/[3E_g(E_g+\Delta)]\), changes too.

There is also a ceiling. For \(A=0\), the large-\(q\) balance \((E_g-E)(-\lambda_z^*q/2)=E_p^*q/2\) gives

\[
E_\infty=E_g+\frac{E_p^*}{\lambda_z^*}.
\]

For \(\lambda_z^*>0\) the conduction band saturates there, and energies near \(E_\infty\) again involve very large \(k\). For \(\lambda_z^*<0\), the identity \(E_g\lambda_z^*+E_p^*=E_g(\gamma_1+4\gamma_2)\) puts \(E_\infty\) below the valence top. The gap remains clean, but valence energies near \(E_\infty\) then involve very large \(k\).

## Superlattice scheme

At zero in-plane momentum, let the valence edge \(E_v\), conduction edge \(E_c\) and other parameters depend on \(z\). Use the following Hermitian ordering (it is not the symmetrized form \(\tfrac12(P\partial_z+\partial_zP)\), which the proof below does not cover):

\[
H_{SZ}=P\partial_z,\quad H_{ZS}=-\partial_zP,\quad T_Z=\tfrac12\partial_z\lambda_z\partial_z,\quad T_X=\tfrac12\partial_z\lambda_x\partial_z,
\]

and, if \(A\ne0\), \(T_S=-\tfrac12\partial_zA\partial_z\).

With \(A=0\), the first row gives \(S=-PZ'/(E_c-E)\), where \(Z'=\partial_zZ\). Substitute this into the \(Z\) row, multiply by \(Z^*\) and integrate by parts; periodic boundary terms cancel. The derivative terms in \(Z\) become

\[
-\frac12\int\left[\lambda_{full}-\frac{E_p^*}{E_g(z)}+\frac{E_p^*}{E_c(z)-E}\right]|Z'|^2dz,
\]

with \(\lambda_{full}=\gamma_1+4\gamma_2\). If \(E\) lies above every \(E_v\) and below every \(E_c\), then \(0<E_c-E<E_g(z)\), and the bracket exceeds \(\lambda_{full}>0\). The \(X_+\) kinetic and spin-orbit terms are not positive, and \(E_v-E<0\). The sum cannot vanish for a nonzero state, so the common gap is empty. The decoupled heavy-hole equation obeys the same bound.

The proof survives discretization on a staggered grid: valence envelopes on whole points, \(S\) on half points, and \((Df)_{j+1/2}=(f_{j+1}-f_j)/h\). Because the conduction block is diagonal at \(A=0\), the same elimination holds with sums in place of integrals.

```
for each material:
    M   = (2/Eg + 1/(Eg+so))/3
    Ep  = 1/(m*M);  A = 0;  P = sqrt(Ep/2)
    g1p = g1 - Ep/(3*Eg);  g2p = g2 - Ep/(6*Eg)
    lz  = g1p + 4*g2p;     lx  = g1p - 2*g2p
    require g1+4*g2 > 0 and lx > 0
put Ec, P, lz, lx on half points
put Ev, so on whole points (average at interfaces)
SS = diag(Ec);  SZ = diag(P) D;  ZS = transpose(SZ)
ZZ = diag(Ev - so/3)   - D^T diag(lz) D / 2
XX = diag(Ev - 2*so/3) - D^T diag(lx) D / 2
ZX = XZ = diag(sqrt(2)*so/3);  SX = XS = 0
diagonalize; require no level in the common gap
```

For bulk use in all directions, the requirement is that \(K(\mathbf n)\) be negative definite in every direction, and \(\gamma_3'\) is needed too.

**Cost.** The rescaling takes a few operations per material. With \(N\) grid points, one spin sector has dimension \(3N\). Dense diagonalization costs of order \((3N)^3\) operations and \(9N^2\) stored numbers. The couplings are local, so sparse storage grows as \(N\).

**Stability.** The largest valence kinetic energies grow as \(1/h^2\). An iterative solver should therefore target the band edges instead of the ends of the spectrum.

## Worked example

The parameters are round model values, with energies in hartree.

| Layer | \(E_g\) | \(\Delta\) | \(E_p\) | \(m\) | \(\gamma_1,\gamma_2,\gamma_3\) |
|---|---|---|---|---|---|
| Well | 0.04 | 0.01 | 0.9 | 0.05 | 12, 4, 4.5 |
| Barrier | 0.06 | 0.01 | 0.9 | 0.075 | 9, 2.5, 3 |

For the well, \(M=(50+20)/3=23.33\), so \(A=20-0.9\times23.33=-1.00\) and \(E_p^*=20/23.33=0.857\). The valence coefficient \(\lambda_z=28-E_p/E_g\) rises from \(5.50\) to \(6.57\). The barrier has \(A=-0.952\) and \(E_p^*=0.840\).

At midgap in the well, the estimate gives \(q_s=2(0.02+0.9/5.5)=0.367\), or \(k_s=0.606\) bohr\(^{-1}\). Diagonalization gives \(0.5998\) bohr\(^{-1}\) (\(11.33\) nm\(^{-1}\)), so the estimate is about 1% high. In a scan of 80 directions at five gap energies, the original model has gap solutions in every direction for both materials; the rescaled model has none.

For energies near the band edges the price is small here, but the change in the conduction energy grows with \(k\). Other edge quantities move more: the well's optical strength falls by \(1-0.857/0.9\simeq5\%\) and its eight-band \(g\)-factor goes from \(-1.00\) to \(-0.86\). For the GaAs set above, \(E_p\) falls from \(28.8\) to \(24.1\) eV, or 16%. The well's split-off mass changes from \(0.0952\) to \(0.0946\). At \(k=0.05\) bohr\(^{-1}\) the conduction energy rises from \(0.05586\) to \(0.05595\), about 0.6% of the energy above the band edge. The ceiling is \(0.04+0.857/6.57=0.170\), well above the first electron level.

The superlattice has layers 100 bohr thick, with the barrier valence edge at \(-0.005\). The barrier conduction edge is then \(0.055\), and the common gap runs from \(0\) to \(0.04\). Counting one spin sector, the original model puts four levels in it at \(h=1\) bohr and five at \(h=0.5\) bohr. Their rms wave numbers, from the \(S\) envelope, are \(0.62\) to \(0.69\) bohr\(^{-1}\), comparable with the well's bulk spurious root of \(0.60\) at midgap. The rescaled model has no gap level on either grid.

A phase count gives the approximate number. Without reflection, a wave on the periodic cell needs \(\sum_l k_ld_l=2\pi n\), where \(d_l\) is the thickness of layer \(l\). Counting both travel directions, the number of levels is about \(\sum_l d_l[k_l(0)-k_l(0.04)]/\pi\). Here \(k_l\) is the wave number on the grid, obtained from the bulk root \(k\) at the same energy by \(k_l=(2/h)\arcsin(kh/2)\). Each \(n\) gives two levels, one per travel direction, so the count can differ from this estimate by up to two even without reflection. The estimate is \(5.1\) at \(h=1\) and \(4.8\) at \(h=0.5\), against four and five levels found.

The false levels also move with the grid. The difference operator replaces \(k^2\) by \((4/h^2)\sin^2(kh/2)\simeq k^2-k^4h^2/12\). On a branch falling roughly as \(-|A|k^2/2\), this raises the energy by \(|A|k^4h^2/24\). For \(k\simeq0.65\) and \(|A|\simeq1\), the shift is about \(0.0074\) at \(h=1\) and \(0.0019\) at \(h=0.5\). The difference, about \(0.0055\), has the size of the drops found for the four levels, which are \(0.0046\) to \(0.0060\). The fifth level, at \(0.0399\) on the finer grid, would by the same estimate lie above the gap at \(h=1\), consistent with the count of four.

The first electron level of the rescaled model is \(0.04357\) hartree (\(1.186\) eV) on both fine grids.

## Failure modes

**A coarse grid can hide the fault.** The difference operator replaces \(k\) by \((2/h)\sin(kh/2)\), so the largest effective wave number is \(2/h\). At \(h=4\) bohr it is \(0.5\) bohr\(^{-1}\), below the spurious root, and the original model shows no gap level. This permits a fair comparison: the first electron levels are \(0.043547\) and \(0.043567\), a difference of about 0.6% of the confinement energy of \(0.0036\). It does not make the original model safe, since refinement restores the false states.

**Partial rescaling spoils the light-hole mass.** The light-hole inverse mass is \(\gamma_1'+2\gamma_2'+2E_p/(3E_g)\). If the well's \(E_p\) is lowered to \(0.857\) but the old \(\gamma'\) are kept, it falls by \(2(0.9-0.857)/(3\times0.04)\simeq0.7\) from its correct value of \(20\).

**The valence parameters can violate the assumption.** Along [110], the orbital transverse to \(\mathbf k\) in the plane has inverse mass \(\gamma_1+\gamma_2-3\gamma_3\). It is \(2.5\) in both materials here, but only \(0.25\) for the GaAs set above, so it must be checked for each real parameter set. If it were negative, that valence branch would rise through the gap at large \(k\), and changing \(E_p\) would not help, because this orbital has no direct coupling to \(S\) and its kinetic term does not depend on \(E_p\).

**The superlattice proof has limits.** It needs a common gap, zero in-plane momentum and the stated ordering. In a truncated basis where the conduction block is not diagonal, the elimination has to be examined again. The numerical output below gives the remaining values.

## Computed results

```
well: Eg, so, Ep = 0.040, 0.010, 0.900 hartree
well: m = 0.050, g1 g2 g3 = 12.0, 4.0, 4.5
well: remote conduction term A = -1.0000
well: rescaled Ep = 0.85714 hartree
well: lz original, rescaled = 5.5000, 6.5714
well: least inverse mass, full and modified = 2.500, 2.500
well original: m_e m_hh m_lh m_so = 0.0500 0.2500 0.0500 0.0952
well rescaled: m_e m_hh m_lh m_so = 0.0500 0.2500 0.0500 0.0946
well: directions with gap states, original = 80 of 80
well: directions with gap states, rescaled = 0 of 80
barrier: Eg, so, Ep = 0.060, 0.010, 0.900 hartree
barrier: m = 0.075, g1 g2 g3 = 9.0, 2.5, 3.0
barrier: remote conduction term A = -0.9524
barrier: rescaled Ep = 0.84000 hartree
barrier: lz original, rescaled = 4.0000, 5.0000
barrier: least inverse mass, full and modified = 2.500, 2.500
barrier original: m_e m_hh m_lh m_so = 0.0750 0.2500 0.0714 0.1207
barrier rescaled: m_e m_hh m_lh m_so = 0.0750 0.2500 0.0714 0.1200
barrier: directions with gap states, original = 80 of 80
barrier: directions with gap states, rescaled = 0 of 80
midgap energy = 0.020 hartree
spurious k [001], diagonalization = 0.599784 1/bohr = 11.334 1/nm
spurious k [001], cubic = 0.599784 1/bohr
spurious k [001], small-A estimate = 0.6060 1/bohr
spurious k [001] for A = -0.01 = 6.0597 1/bohr
sign case A = -1, lz = +5.50: gap states True
sign case A = +1, lz = +5.50: gap states False
sign case A = -1, lz = -4.50: gap states False
sign case A = +1, lz = -4.50: gap states True
rescaled well: conduction ceiling = 0.17043, at k=100: 0.17043 hartree
conduction energy at k=0.05/bohr, original, rescaled = 0.055862, 0.055951 hartree
layers = 100 bohr each, barrier valence edge = -0.005 hartree
common gap = 0.000 to 0.040 hartree
h=1.0 bohr: gap states original = 4, phase estimate = 5.06, rescaled = 0
  original gap levels (hartree): 0.01330 0.01380 0.02900 0.02961
  their rms k = 0.642 to 0.681 1/bohr
  rescaled first electron level = 0.043574 hartree = 1.1857 eV, rms k = 0.0174 1/bohr
h=0.5 bohr: gap states original = 5, phase estimate = 4.84, rescaled = 0
  original gap levels (hartree): 0.00757 0.00777 0.02436 0.02469 0.03993
  their rms k = 0.618 to 0.691 1/bohr
  rescaled first electron level = 0.043575 hartree = 1.1857 eV, rms k = 0.0187 1/bohr
h=4.0 bohr: largest grid k = 0.50 1/bohr, gap states original = 0
h=4.0 bohr: first electron level original, rescaled = 0.043547, 0.043567 hartree
```
